# When oxidant depletion in a reactive glass layer becomes quasi-steady: a program that tests the result

```python
# RESULT UNDER TEST
# Oxidant diffuses into a glass layer (one face supplied, the other blocked)
# and reacts with network sites. With Da = k L^2/D and phi = sqrt(Da), the
# mean lags behind the steady profile, in units of L^2/D, are
#   inventory    : (1 - 2 phi/sinh(2 phi)) / (2 Da)
#   blocked face : tanh(phi) / (2 phi)
# The steady profile is useful only if the lag is short against the site life.
# SYMBOLS: u = oxidant/surface value, n = sites/initial sites,
# tau = t D/L^2, eps = (sites used per molecule)*c0/N0, k = k2*N0.
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_ivp, trapezoid
from scipy.linalg import solve_banded

CELLS = 200


def simulate(da, eps, tau_end, gas_time=0.0):
    """Integrate both balances; return times, u at all nodes, n at inner nodes."""
    times = tau_end * np.linspace(0.0, 1.0, 2001)**2

    def surface(t):
        if gas_time == 0.0:
            return np.ones_like(t)
        return 1.0 - np.exp(-t / gas_time)

    def rhs(t, y):
        u, n = y[0::2], y[1::2]
        left = np.concatenate(([float(surface(np.float64(t)))], u[:-1]))
        right = np.concatenate((u[1:], [u[-2]]))
        loss = da * n * u
        out = np.empty_like(y)
        out[0::2] = (left - 2*u + right) * CELLS**2 - loss
        out[1::2] = -eps * loss
        return out

    start = np.zeros(2 * CELLS)
    start[1::2] = 1.0
    sol = solve_ivp(rhs, (0.0, times[-1]), start, method="LSODA",
                    t_eval=times, rtol=1e-7, atol=1e-14, lband=2, uband=2)
    assert sol.success
    return times, np.vstack((surface(times), sol.y[0::2])), sol.y[1::2]


def steady(da, n):
    """Steady oxidant profile for a given site profile, by linear solution."""
    band = np.zeros((3, CELLS))
    band[0, 1:] = -CELLS**2
    band[1] = 2 * CELLS**2 + da * n
    band[2, :-1] = -CELLS**2
    band[2, CELLS - 2] = -2 * CELLS**2
    source = np.zeros(CELLS)
    source[0] = CELLS**2
    return np.concatenate(([1.0], solve_banded((1, 1), band, source)))


def inventory(u):
    return trapezoid(u, dx=1.0 / CELLS, axis=0)


def crossing(t, f):
    """First time at which f changes from negative to positive."""
    i = int(np.argmax(f > 0))
    assert i > 0
    return t[i-1] - f[i-1] * (t[i] - t[i-1]) / (f[i] - f[i-1])


def lag_inventory(da):
    phi = np.sqrt(da)
    return (1 - 2*phi / np.sinh(2*phi)) / (2*da)


def lag_face(da):
    phi = np.sqrt(da)
    return np.tanh(phi) / (2*phi)


def slowest_rate(da):
    return np.pi**2 / 4 + da


# ---- Example inputs: rough values, k2 and N0 assumed ----
temperature = 773.0        # K
pressure = 760.0           # Torr
thickness_nm = 200.0
D = 5e-12                  # cm2/s
c0 = 5e16                  # cm^-3
N0 = 1e19                  # cm^-3
k2 = 5e-21                 # cm3/s
sites_per_molecule = 2
capture_radius_nm = 0.3
gas_exchange = 2.0         # s
diffusion_barrier = 1.2    # eV

L = thickness_nm * 1e-7
k = k2 * N0
t_D = L**2 / D
t_R = 1 / k
Da = t_D / t_R
phi = np.sqrt(Da)
eps = sites_per_molecule * c0 / N0
t_N = 1 / (sites_per_molecule * k2 * c0)

# ---- Frozen sites: steady state, lags and settling over a wide range ----
rows = []
for da in (0.1, Da, 50.0, 400.0):
    root = np.sqrt(da)
    t, u, _ = simulate(da, 0.0, 30 / slowest_rate(da))
    us = steady(da, np.ones(CELLS))
    # second-order grid error reaches about 1 % at the deep face for Da = 400
    assert abs(inventory(us) * root / np.tanh(root) - 1) < 0.02
    assert abs(us[-1] * np.cosh(root) - 1) < 0.02
    short_m = 1 - inventory(u) / inventory(us)
    short_f = 1 - u[-1] / us[-1]
    num_m, num_f = trapezoid(short_m, t), trapezoid(short_f, t)
    assert abs(num_m / lag_inventory(da) - 1) < 0.01
    assert abs(num_f / lag_face(da) - 1) < 0.01
    settle_m = crossing(t, 0.01 - short_m)
    settle_f = crossing(t, 0.01 - short_f)
    ratio = settle_m * slowest_rate(da) / np.log(100)
    assert 0.70 < ratio < 0.97
    half_f = crossing(t, 0.5 - short_f)
    rows.append((da, num_m, num_f, ratio, settle_m, settle_f, half_f))
    if da == Da:
        lam2 = ((np.arange(4000) + 0.5) * np.pi)**2 + da
        for i in (300, 600, 900):
            series = np.sum(2/lam2 * np.exp(-lam2*t[i])) * root/np.tanh(root)
            assert abs(series - short_m[i]) < 1e-3

# Front arrival: finite-Da corrections are a few per cent at Da = 400
front_ratio = rows[-1][6] * 2 * np.sqrt(rows[-1][0])
assert abs(front_ratio - 1) < 0.06

# ---- Gradual gas supply adds its own time constant to the lag ----
tau_gas = gas_exchange / t_D
t, u, _ = simulate(Da, 0.0, 8.0, tau_gas)
us = steady(Da, np.ones(CELLS))
lag_with_gas = trapezoid(1 - inventory(u) / inventory(us), t)
assert abs(lag_with_gas / (lag_inventory(Da) + tau_gas) - 1) < 0.01

# ---- Slow site loss: distance from the instantaneous steady profile ----
errors = []
for e in (eps, 2*eps):
    t, u, n = simulate(Da, e, 3 / (e * Da))
    if e == eps:
        growth = inventory(u) / inventory(us)
        drift_time = crossing(t, growth - 1.1) * t_D
    site_age = t * e * Da
    chosen = np.where(site_age > 0.3)[0][::10]
    err_m = err_f = 0.0
    for i in chosen:
        now = steady(Da, n[:, i])
        err_m = max(err_m, abs(1 - inventory(u[:, i]) / inventory(now)))
        err_f = max(err_f, abs(1 - u[-1, i] / now[-1]))
    errors.append((err_m, err_f))
for j in (0, 1):
    assert 1.75 < errors[1][j] / errors[0][j] < 2.25
assert errors[0][0] < eps * Da * lag_inventory(Da)
assert errors[0][1] < eps * Da * lag_face(Da)

# ---- Encounter ceiling: radial diffusion to an absorbing sphere ----
# Radius 1, unit concentration at radius 1000, logarithmic radial grid.
points = 2000
step = np.log(1000.0) / points
band = np.zeros((3, points - 1))
band[0, 1:] = 1/step**2 + 1/(2*step)
band[1] = -2/step**2
band[2, :-1] = 1/step**2 - 1/(2*step)
source = np.zeros(points - 1)
source[-1] = -(1/step**2 + 1/(2*step))
conc = solve_banded((1, 1), band, source)
capture = 4 * np.pi * np.exp(step/2) * conc[0] / step
assert abs(capture / (4*np.pi) - 1) < 0.005
k2_max = 4 * np.pi * capture_radius_nm * 1e-7 * D
Da_max = k2_max * N0 * L**2 / D

# ---- Sizes of neglected effects ----
kB = const.k / const.e
implied_barrier = kB * temperature * np.log(k2_max / k2)
shift = (1/temperature - 1/(temperature + 10)) / kB
D_change = np.exp(diffusion_barrier * shift) - 1
Da_change = np.exp(implied_barrier * shift) - 1
uptake = D * c0 / L * phi * np.tanh(phi)
silica_units = 2.2 / 60.08 * const.N_A       # SiO2 units per cm3
leak_growth = 0.01 * uptake / silica_units * 1e7 * 3600

ex = rows[1]
print(f"Temperature: {temperature:.0f} K; O2 pressure: {pressure:.0f} Torr")
print(f"Film thickness L: {thickness_nm:.0f} nm")
print(f"Diffusion coefficient D: {D:.1e} cm2/s")
print(f"Surface O2 concentration c0: {c0:.1e} cm^-3")
print(f"Reactive site density N0: {N0:.1e} cm^-3")
print(f"Assumed rate constant k2: {k2:.1e} cm3/s")
print(f"Sites used per O2: {sites_per_molecule}")
print(f"Reaction rate k = k2 N0: {k:.3f} 1/s")
print(f"Diffusion time t_D: {t_D:.1f} s")
print(f"Reaction time t_R: {t_R:.1f} s")
print(f"Damkohler number Da: {Da:.2f}; phi: {phi:.2f}")
print(f"Steady mean u: {np.tanh(phi)/phi:.3f}")
print(f"Steady blocked-face u: {1/np.cosh(phi):.3f}")
print(f"Inventory lag, formula: {lag_inventory(Da)*t_D:.2f} s")
print(f"Inventory lag, simulation: {ex[1]*t_D:.2f} s")
print(f"Blocked-face lag, formula: {lag_face(Da)*t_D:.2f} s")
print(f"Blocked-face lag, simulation: {ex[2]*t_D:.2f} s")
print(f"Slowest-mode time: {t_D/slowest_rate(Da):.2f} s")
print(f"1% settling bound, inventory: {np.log(100)*t_D/slowest_rate(Da):.1f} s")
print(f"1% settling, inventory, simulation: {ex[4]*t_D:.1f} s")
print(f"1% settling, blocked face, simulation: {ex[5]*t_D:.1f} s")
print("Simulated lags in units of t_D; last: 1% settling time / its bound")
for r in rows:
    print(f"  Da {r[0]:.1f}: inventory {r[1]:.5f}, face {r[2]:.5f}, {r[3]:.3f}")
print(f"Face half-rise / front estimate at Da 400: {front_ratio:.3f}")
print(f"Site-loss parameter eps: {eps:.4f}")
print(f"Site life t_N at surface: {t_N:.0f} s")
print(f"Inventory lag / site life: {100*lag_inventory(Da)*t_D/t_N:.2f} %")
print(f"Face lag / site life: {100*lag_face(Da)*t_D/t_N:.2f} %")
print(f"Largest tracking error, inventory: {100*errors[0][0]:.3f} %")
print(f"Largest tracking error, face: {100*errors[0][1]:.3f} %")
print(f"Error ratio on doubling eps, inventory: {errors[1][0]/errors[0][0]:.2f}")
print(f"Error ratio on doubling eps, face: {errors[1][1]/errors[0][1]:.2f}")
print(f"Inventory 10% above frozen-site value at: {drift_time:.0f} s")
print(f"Gas exchange time: {gas_exchange:.1f} s")
print(f"Inventory lag with gas exchange, simulation: {lag_with_gas*t_D:.2f} s")
print(f"Capture radius: {capture_radius_nm:.1f} nm")
print(f"Capture rate / (R D), radial solution: {capture:.3f}")
print(f"Encounter ceiling of k2: {k2_max:.2e} cm3/s")
print(f"Da at encounter ceiling: {Da_max:.0f}")
print(f"Inventory lag at ceiling: {lag_inventory(Da_max)*t_D:.4f} s")
print(f"Face lag at ceiling: {lag_face(Da_max)*t_D:.2f} s")
print(f"Site life at ceiling: {1/(sites_per_molecule*k2_max*c0):.2f} s")
print(f"Face lag / site life at ceiling: {eps*Da_max*lag_face(Da_max):.3f}")
print(f"Barrier implied by k2 / ceiling: {implied_barrier:.2f} eV")
print(f"Diffusion activation energy, rough: {diffusion_barrier:.1f} eV")
print(f"Change of D for +10 K: {100*D_change:.1f} %")
print(f"Change of Da for +10 K: {100*Da_change:.1f} %")
print(f"Mean site spacing: {N0**(-1/3)*1e7:.1f} nm")
print(f"Reaction length sqrt(D/k): {np.sqrt(D/k)*1e7:.0f} nm")
print(f"Steady O2 uptake: {uptake:.2e} cm^-2 s^-1")
print(f"Barrier oxide growth taking 1% of uptake: {leak_growth:.1e} nm/h")
print("checks complete")
```

Printed output:

```
Temperature: 773 K; O2 pressure: 760 Torr
Film thickness L: 200 nm
Diffusion coefficient D: 5.0e-12 cm2/s
Surface O2 concentration c0: 5.0e+16 cm^-3
Reactive site density N0: 1.0e+19 cm^-3
Assumed rate constant k2: 5.0e-21 cm3/s
Sites used per O2: 2
Reaction rate k = k2 N0: 0.050 1/s
Diffusion time t_D: 80.0 s
Reaction time t_R: 20.0 s
Damkohler number Da: 4.00; phi: 2.00
Steady mean u: 0.482
Steady blocked-face u: 0.266
Inventory lag, formula: 8.53 s
Inventory lag, simulation: 8.53 s
Blocked-face lag, formula: 19.28 s
Blocked-face lag, simulation: 19.28 s
Slowest-mode time: 12.37 s
1% settling bound, inventory: 57.0 s
1% settling, inventory, simulation: 51.5 s
1% settling, blocked face, simulation: 64.4 s
Simulated lags in units of t_D; last: 1% settling time / its bound
  Da 0.1: inventory 0.31841, face 0.48398, 0.953
  Da 4.0: inventory 0.10668, face 0.24100, 0.904
  Da 50.0: inventory 0.01000, face 0.07070, 0.756
  Da 400.0: inventory 0.00125, face 0.02497, 0.725
Face half-rise / front estimate at Da 400: 0.974
Site-loss parameter eps: 0.0100
Site life t_N at surface: 2000 s
Inventory lag / site life: 0.43 %
Face lag / site life: 0.96 %
Largest tracking error, inventory: 0.167 %
Largest tracking error, face: 0.319 %
Error ratio on doubling eps, inventory: 1.99
Error ratio on doubling eps, face: 1.99
Inventory 10% above frozen-site value at: 1027 s
Gas exchange time: 2.0 s
Inventory lag with gas exchange, simulation: 10.53 s
Capture radius: 0.3 nm
Capture rate / (R D), radial solution: 12.579
Encounter ceiling of k2: 1.88e-18 cm3/s
Da at encounter ceiling: 1508
Inventory lag at ceiling: 0.0265 s
Face lag at ceiling: 1.03 s
Site life at ceiling: 5.31 s
Face lag / site life at ceiling: 0.194
Barrier implied by k2 / ceiling: 0.40 eV
Diffusion activation energy, rough: 1.2 eV
Change of D for +10 K: 25.9 %
Change of Da for +10 K: 7.9 %
Mean site spacing: 4.6 nm
Reaction length sqrt(D/k): 100 nm
Steady O2 uptake: 2.41e+10 cm^-2 s^-1
Barrier oxide growth taking 1% of uptake: 3.9e-04 nm/h
checks complete
```
